**Hexagonal warping of a C3v surface Dirac cone: invariants, Fermi contour and out-of-plane spin**

For a Kramers doublet with j_z = ±1/2 on a C3v surface with time reversal, the terms allowed through k³ are 1, k², (1, k²)(k_xσ_y − k_yσ_x) and Re(k₊³)σ_z, and the model H = ħv(k_xσ_y − k_yσ_x) + λ Re(k₊³)σ_z has the contour ε² = r² + r⁶cos²3θ, which is convex up to ε_c = √7/6^(3/4). Here k₊ = k_x + ik_y = k e^(iθ), a = √(λ/ħv), E* = ħv/a, r = ka, ε = E/E*, ξ is the coefficient of the anisotropic fifth-order term, g the parameter of a k-dependent change of basis, and g_z, μ the coefficients of the projected electron spin. The program asserts that numerical null spaces of the symmetry constraints match the listed invariants at orders 0 to 6, and that their dimensions are 2 and 4 at orders 1 and 3 without mirror, 2 and 3 at orders 2 and 3 without time reversal, 1 at order 3 with C6v, and 0 and 3 at orders 1 and 3 for j_z = ±3/2. It asserts that the closed forms for the contour, curvature, ε_c and pseudospin agree with diagonalization and finite differences, that the Berry phase is π without a mass and departs from it with one, and that the quadrature area agrees with a grid count. It further asserts the cos 6θ energy coefficient λ²/4ħv + ξ, the radial pseudospin, the laws λ′ = λ − 2għv and ξ′ = ξ + gλ − g²ħv, and, in a six-state p-shell model, that perturbative λ and the real-spin amplitude g_zλ/|ħv| + μ sgn v match exact diagonalization. With the rough Bi2Te3-sized inputs ħv ≈ 2.5 eV Å and λ ≈ 250 eV Å³ the output gives a = 10 Å, E* = 0.25 eV, E_c ≈ 0.17 eV, and maximal ⟨σ_z⟩ of 0.154, 0.378 and 0.644 at 0.10 eV, E_c and 0.30 eV. In the p-shell model the real-spin amplitude is −10.68 Å² against −1.27 Å² from the scaled pseudospin alone.

## Numerical verification

```python
# Result under test: for a j_z=+-1/2 Kramers doublet on a C3v surface (mirror x->-x) with time
# reversal, the k.p invariants through k^3 are 1, k^2, (1,k^2)(kx sy-ky sx), Re(k+^3) sz.
# Model H = hv (kx sy - ky sx) + lam Re(k+^3) sz (+ xi Im-type k^5 term); hv = hbar*v, k+ = kx+i ky.
# a=sqrt(lam/hv), Estar=hv/a, r=k a, eps=E/Estar, c=cos^2(3 theta), w=r^4, y=w c.
# Tested: invariant counts, Fermi contour, curvature, eps_c=sqrt7/6^(3/4), pseudospin, Berry phase,
# fifth-order term, basis freedom, and a p-shell model for lam and the real spin.
import numpy as np
from scipy.linalg import expm, polar
from scipy.optimize import brentq
from scipy.integrate import quad
from scipy import constants

rng = np.random.default_rng(1)
s0 = np.eye(2, dtype=complex)
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1, -1]).astype(complex)
pauli = [s0, sx, sy, sz]
dag = lambda A: A.conj().T
comp = lambda A, s: 0.5*np.trace(s @ A).real
rot = lambda p: np.array([[np.cos(p), -np.sin(p)], [np.sin(p), np.cos(p)]])
Cn = lambda n, j: (expm(-2j*np.pi/n*j*sz), rot(2*np.pi/n))
MIR = (-1j*sx, np.diag([-1.0, 1.0]))
points = rng.normal(size=(14, 2))
points /= np.linalg.norm(points, axis=1)[:, None]

def residual(f, ops, trev, tsign=1):
    out = []
    for k in points:
        for U, R in ops:
            out.append(U @ f(k) @ dag(U) - f(R @ k))
        if trev:
            out.append(sy @ f(k).conj() @ sy - tsign*f(-k))
    v = np.array(out).ravel()
    return np.concatenate([v.real, v.imag])

def count(n, ops, trev=True):
    cols = [residual(lambda k: s*k[0]**p*k[1]**(n-p), ops, trev)
            for s in pauli for p in range(n+1)]
    sv = np.linalg.svd(np.array(cols).T, compute_uv=False)
    return int(np.sum(sv < 1e-9))

kp = lambda k: k[0] + 1j*k[1]
k2 = lambda k: k[0]**2 + k[1]**2
rashba = lambda k: k[0]*sy - k[1]*sx
warp = lambda k: (kp(k)**3).real*sz
fifth = lambda k: (kp(k)**5).imag*sx + (kp(k)**5).real*sy
listed = {0: [lambda k: s0], 1: [rashba], 2: [lambda k: k2(k)*s0],
          3: [lambda k: k2(k)*rashba(k), warp], 4: [lambda k: k2(k)**2*s0],
          5: [lambda k: k2(k)**2*rashba(k), lambda k: k2(k)*warp(k), fifth],
          6: [lambda k: k2(k)**3*s0, lambda k: (kp(k)**6).real*s0]}
C3V = [Cn(3, 0.5), MIR]
counts = [count(n, C3V) for n in range(7)]
for n in range(7):
    assert counts[n] == len(listed[n])
    for f in listed[n]:
        assert np.abs(residual(f, C3V, True)).max() < 1e-12
    vals = np.array([np.array([f(k) for k in points]).ravel() for f in listed[n]])
    assert np.linalg.matrix_rank(vals, tol=1e-8) == len(listed[n])
no_mirror = [count(n, [Cn(3, 0.5)]) for n in (1, 3)]
no_trev = [count(n, C3V, False) for n in (2, 3)]
c6v = count(3, [Cn(6, 0.5), MIR])
j32 = [count(n, [Cn(3, 1.5), MIR]) for n in (1, 3)]
assert no_mirror == [2, 4] and no_trev == [2, 3] and c6v == 1 and j32 == [0, 3]
print("invariants C3v+T, orders 0-6:", counts)
print("no mirror, orders 1,3:", no_mirror, "; no T, orders 2,3:", no_trev)
print("C6v order 3:", c6v, "; jz=3/2 doublet orders 1,3:", j32)

# dimensionless model, hv = lam = 1
polar_k = lambda r, t: np.array([r*np.cos(t), r*np.sin(t)])
H = lambda k, xi=0.0, mass=0.0: rashba(k) + warp(k) + xi*fifth(k) + mass*sz
def r_diag(eps, t):
    return brentq(lambda r: np.linalg.eigvalsh(H(polar_k(r, t)))[1] - eps, 1e-6, 1.01*eps, xtol=1e-15)
def r_formula(eps, t):
    q = np.sqrt(3)*abs(np.cos(3*t))
    return eps if q < 1e-12 else np.sqrt(2/q*np.sinh(np.arcsinh(1.5*q*eps**2)/3))
def kappa_fd(eps, t, h=2e-4):
    rm, r, rp = (r_diag(eps, t+d) for d in (-h, 0, h))
    r1, r2 = (rp-rm)/(2*h), (rp-2*r+rm)/h**2
    return (r*r + 2*r1*r1 - r*r2)/(r*r + r1*r1)**1.5
def kappa_formula(eps, t):
    r, c = r_formula(eps, t), np.cos(3*t)**2
    w = r**4; y = w*c
    return (1-9*y+9*w*(1-3*y-6*y*y))/(r*((1+3*y)**2+9*w*w*c*(1-c))**1.5)
def spin_upper(M):
    u = np.linalg.eigh(M)[1][:, 1]
    return np.array([(u.conj() @ s @ u).real for s in (sx, sy, sz)])
eps_c = np.sqrt(7)/6**0.75
ring = np.arange(72)*2*np.pi/72
for eps in (0.4, eps_c, 1.2):
    zs = []
    for t in ring + 0.0:
        r = r_formula(eps, t); rd = r_diag(eps, t)
        assert abs(r - rd) < 1e-11
        sp = spin_upper(H(polar_k(rd, t))); zs.append(sp[2])
        assert np.allclose(sp, np.array([-r*np.sin(t), r*np.cos(t), r**3*np.cos(3*t)])/eps, atol=1e-10)
    r0 = r_formula(eps, 0.0)
    assert abs(max(np.abs(zs)) - r0**2/np.sqrt(1+r0**4)) < 1e-10 and abs(np.mean(zs)) < 1e-10
    for t in np.linspace(0, np.pi/3, 13):
        kf = kappa_formula(eps, t)
        assert abs(kf - kappa_fd(eps, t)) < 1e-4*(1+abs(kf))
wedge = np.linspace(0, np.pi/6, 16)
eps_c_num = brentq(lambda e: min(kappa_fd(e, t) for t in wedge), 0.5, 0.9, xtol=1e-7)
assert abs(eps_c_num - eps_c) < 1e-4
assert np.argmin([kappa_fd(eps_c_num, t) for t in wedge]) == 0
assert abs(spin_upper(H(polar_k(r_diag(eps_c, 0), 0)))[2] - 1/np.sqrt(7)) < 1e-10
assert abs(spin_upper(H(polar_k(r_diag(0.05, 0), 0)))[2]/0.05**2 - 1) < 1e-4
def berry(mass):
    ts = np.arange(360)*2*np.pi/360
    u = [np.linalg.eigh(H(polar_k(r_formula(1.2, t), t), mass=mass))[1][:, 1] for t in ts]
    return abs(np.angle(np.prod([np.vdot(u[i], u[(i+1) % 360]) for i in range(360)])))
assert abs(berry(0.0) - np.pi) < 1e-8 and abs(berry(0.3) - np.pi) > 0.1
print(f"eps_c formula {eps_c:.5f}, from numerical curvature {eps_c_num:.5f} (dimensionless)")
print(f"Berry phase/pi at eps=1.2: {berry(0.0)/np.pi:.6f}; with mass 0.3 Estar: {berry(0.3)/np.pi:.4f}")

# fifth-order term and k-dependent change of basis
k, xi = 0.05, 0.3
En = np.array([np.linalg.eigvalsh(H(polar_k(k, t), xi))[1] for t in ring])
assert abs(2*np.mean(En*np.cos(6*ring))/k**5 - (0.25 + xi)) < 1e-4
for t in ring:
    radial = spin_upper(H(polar_k(k, t), xi))[:2] @ polar_k(1, t)
    assert abs(radial - xi*k**4*np.sin(6*t)) < 1e-3*xi*k**4
gen = lambda q: (kp(q)**2).real*sx - (kp(q)**2).imag*sy
assert np.abs(residual(gen, C3V, True, tsign=-1)).max() < 1e-12
for g in (0.2, 0.5):
    Hs = [expm(1j*g*gen(polar_k(k, t))) @ H(polar_k(k, t), xi) @ expm(-1j*g*gen(polar_k(k, t))) for t in ring]
    lam_new = 2*np.mean([comp(M, sz)*np.cos(3*t) for M, t in zip(Hs, ring)])/k**3
    xi_new = np.mean([comp(M, sx)*np.sin(5*t) + comp(M, sy)*np.cos(5*t) for M, t in zip(Hs, ring)])/k**5
    assert abs(lam_new - (1-2*g)) < 1e-4 and abs(xi_new - (xi+g-g*g)) < 1e-4
    print(f"scaled lam=1, xi={xi}, g={g}: lam'={lam_new:.4f}, xi'={xi_new:.4f}, lam'^2/4+xi'={lam_new**2/4+xi_new:.4f}")

# p-shell model: Delta Lz^2 + zeta L.s + gamma(kx Ly - ky Lx) + eta(i k+^2 {Lz,L+} + h.c.)
Delta, zeta, gamma, eta = 1.0, 0.5, 2.0, 5.0
lp = np.sqrt(2)*np.diag([1.0, 1.0], 1); lz = np.diag([1.0, 0.0, -1.0])
Lx, Ly, Lz = (np.kron(A, s0) for A in ((lp+lp.T)/2, (lp-lp.T)/2j, lz))
Sx, Sy, Sz = (np.kron(np.eye(3), s) for s in (sx, sy, sz))
O = np.kron(lz @ lp + lp @ lz, s0)
H0 = Delta*Lz @ Lz + zeta/2*(Lx @ Sx + Ly @ Sy + Lz @ Sz)
V1 = lambda q: gamma*(q[0]*Ly - q[1]*Lx)
V2 = lambda q: eta*(1j*kp(q)**2*O + dag(1j*kp(q)**2*O))
H6 = lambda q: H0 + V1(q) + V2(q)
U3, UM, UT = expm(-2j*np.pi/3*(Lz+Sz/2)), expm(-1j*np.pi*(Lx+Sx/2)), expm(-1j*np.pi*(Ly+Sy/2))
q = np.array([0.31, -0.17])
assert np.allclose(U3 @ H6(q) @ dag(U3), H6(rot(2*np.pi/3) @ q))
assert np.allclose(UM @ H6(q) @ dag(UM), H6(MIR[1] @ q))
assert np.allclose(UT @ H6(q).conj() @ dag(UT), H6(-q))
up = np.zeros(6, complex); up[1:3] = np.linalg.eigh(H0[1:3, 1:3])[1][:, 0]
B = np.array([up, 1j*UM @ up]).T
w0, v0 = np.linalg.eigh(H0)
assert np.allclose(H0 @ B, w0[0]*B) and np.allclose(dag(B) @ B, s0)
G = v0[:, 2:] @ np.diag(1/(w0[0]-w0[2:])) @ dag(v0[:, 2:])
ex = np.array([1.0, 0.0])
hv_p = comp(dag(B) @ V1(ex) @ B, sy)
lam_p = comp(dag(B) @ (V1(ex) @ G @ V2(ex) + V2(ex) @ G @ V1(ex)) @ B, sz)
gz = comp(dag(B) @ Sz @ B, sz)
mu = comp(dag(B) @ (Sz @ G @ V2(ex) + V2(ex) @ G @ Sz) @ B, sy)
coef = gz*lam_p/abs(hv_p) + mu*np.sign(hv_p)
k, d0 = 1e-3, []
for t in ring[::3] + 0.05:
    E, V = np.linalg.eigh(H6(polar_k(k, t)))
    U = polar(dag(B) @ V[:, :2])[0]
    He = U @ np.diag(E[:2]) @ dag(U); d0.append(comp(He, s0))
    dpar = np.array([comp(He, sx), comp(He, sy)])
    assert abs(comp(He, sz) - lam_p*k**3*np.cos(3*t)) < 1e-3*abs(lam_p)*k**3
    assert abs(dpar @ polar_k(1, t)) < 1e-3*abs(lam_p)*k**3
    assert abs(dpar @ polar_k(1, t+np.pi/2)/(hv_p*k) - 1) < 1e-4
    real_spin = (V[:, 1].conj() @ Sz @ V[:, 1]).real
    assert abs(real_spin - coef*k*k*np.cos(3*t)) < 1e-3*abs(coef)*k*k
assert np.ptp(d0) < 1e-12 and abs(mu) > 0.5*abs(gz*lam_p/hv_p)
print(f"p model: Delta={Delta} eV, zeta={zeta} eV, gamma={gamma} eV A, eta={eta} eV A^2")
print(f"  levels at k=0: {w0[0]:.4f}, {w0[2]:.4f}, {w0[4]:.4f} eV")
print(f"  hv={hv_p:.4f} eV A, lam={lam_p:.4f} eV A^3, g_z={gz:.4f}, mu={mu:.4f} A^2")
print(f"  lam/|hv|={lam_p/abs(hv_p):.4f} A^2, g_z lam/|hv|={gz*lam_p/abs(hv_p):.4f} A^2")
print(f"  real <2 s_z>/(k^2 cos3theta)={coef:.4f} A^2")

# worked example with rough Bi2Te3-sized inputs
hv, lam = 2.5, 250.0
a = np.sqrt(lam/hv); Estar = hv/a
print(f"rough inputs: hv={hv} eV A, lam={lam:.0f} eV A^3")
print(f"v={hv*1e-8/(constants.hbar/constants.e):.3e} cm/s")
print(f"a={a:.3f} A, Estar={Estar:.4f} eV, E_c={eps_c*Estar:.4f} eV")
print(f"lam^2/(4 hv)={lam**2/(4*hv):.0f} eV A^5")
for EF in (0.10, eps_c*Estar, 0.30):
    eps = EF/Estar; r0 = r_formula(eps, 0.0)
    area = 6*quad(lambda t: r_formula(eps, t)**2, 0, np.pi/6)[0]
    x = (np.arange(1200)+0.5)/1200*2.1*eps - 1.05*eps
    Z = x[:, None] + 1j*x[None, :]
    inside = np.abs(Z)**2 + (Z**3).real**2 < eps**2
    assert abs(inside.sum()*(x[1]-x[0])**2/area - 1) < 3e-3
    smax = r0**2/np.sqrt(1+r0**4)
    print(f"E_F={EF:.4f} eV: eps={eps:.4f}, r_GK={r0:.4f}")
    print(f"  k_GK={r0/a:.5f} 1/A, k_GM={eps/a:.5f} 1/A, k_GM/k_GK={eps/r0:.4f}")
    print(f"  curvature GK={kappa_formula(eps, 0.0)*a:.3f} A, GM={kappa_formula(eps, np.pi/6)*a:.3f} A")
    print(f"  max <sigma_z>={smax:.4f}, tilt={np.degrees(np.arcsin(smax)):.2f} deg")
    print(f"  n={area/a**2/(4*np.pi**2)*1e16:.3e} cm^-2, unwarped n={eps**2/a**2/(4*np.pi)*1e16:.3e} cm^-2")
eps = 0.30/Estar
for deg in (0, 10, 20, 30, 40, 50, 60):
    t = np.radians(deg); r = r_formula(eps, t)
    print(f"E_F=0.30 eV theta={deg:2d} deg: k={r/a:.5f} 1/A, <sigma_z>={round(r**3*np.cos(3*t)/eps, 4)+0.0:+.4f}, in-plane={r/eps:.4f}")
print("no test failed")
```

Output:

```
invariants C3v+T, orders 0-6: [1, 1, 1, 2, 1, 3, 2]
no mirror, orders 1,3: [2, 4] ; no T, orders 2,3: [2, 3]
C6v order 3: 1 ; jz=3/2 doublet orders 1,3: [0, 3]
eps_c formula 0.69014, from numerical curvature 0.69014 (dimensionless)
Berry phase/pi at eps=1.2: 1.000000; with mass 0.3 Estar: 0.8174
scaled lam=1, xi=0.3, g=0.2: lam'=0.6000, xi'=0.4600, lam'^2/4+xi'=0.5500
scaled lam=1, xi=0.3, g=0.5: lam'=-0.0000, xi'=0.5500, lam'^2/4+xi'=0.5500
p model: Delta=1.0 eV, zeta=0.5 eV, gamma=2.0 eV A, eta=5.0 eV A^2
  levels at k=0: -0.1404, 0.8904, 1.2500 eV
  hv=0.9701 eV A, lam=-1.6923 eV A^3, g_z=0.7276, mu=-9.4118 A^2
  lam/|hv|=-1.7444 A^2, g_z lam/|hv|=-1.2692 A^2
  real <2 s_z>/(k^2 cos3theta)=-10.6810 A^2
rough inputs: hv=2.5 eV A, lam=250 eV A^3
v=3.798e+07 cm/s
a=10.000 A, Estar=0.2500 eV, E_c=0.1725 eV
lam^2/(4 hv)=6250 eV A^5
E_F=0.1000 eV: eps=0.4000, r_GK=0.3952
  k_GK=0.03952 1/A, k_GM=0.04000 1/A, k_GM/k_GK=1.0121
  curvature GK=20.126 A, GM=30.760 A
  max <sigma_z>=0.1543, tilt=8.88 deg
  n=1.258e+12 cm^-2, unwarped n=1.273e+12 cm^-2
E_F=0.1725 eV: eps=0.6901, r_GK=0.6389
  k_GK=0.06389 1/A, k_GM=0.06901 1/A, k_GM/k_GK=1.0801
  curvature GK=0.000 A, GM=44.073 A
  max <sigma_z>=0.3780, tilt=22.21 deg
  n=3.490e+12 cm^-2, unwarped n=3.790e+12 cm^-2
E_F=0.3000 eV: eps=1.2000, r_GK=0.9178
  k_GK=0.09178 1/A, k_GM=0.12000 1/A, k_GM/k_GK=1.3075
  curvature GK=-11.344 A, GM=163.853 A
  max <sigma_z>=0.6442, tilt=40.11 deg
  n=8.313e+12 cm^-2, unwarped n=1.146e+13 cm^-2
E_F=0.30 eV theta= 0 deg: k=0.09178 1/A, <sigma_z>=+0.6442, in-plane=0.7648
E_F=0.30 eV theta=10 deg: k=0.09474 1/A, <sigma_z>=+0.6137, in-plane=0.7895
E_F=0.30 eV theta=20 deg: k=0.10506 1/A, <sigma_z>=+0.4832, in-plane=0.8755
E_F=0.30 eV theta=30 deg: k=0.12000 1/A, <sigma_z>=+0.0000, in-plane=1.0000
E_F=0.30 eV theta=40 deg: k=0.10506 1/A, <sigma_z>=-0.4832, in-plane=0.8755
E_F=0.30 eV theta=50 deg: k=0.09474 1/A, <sigma_z>=-0.6137, in-plane=0.7895
E_F=0.30 eV theta=60 deg: k=0.09178 1/A, <sigma_z>=-0.6442, in-plane=0.7648
no test failed
```
